**Numerical test of the soft-divergent triangle with unequal masses**

The program tests the Beenakker–Denner closed form of the scalar triangle \(C_0\) with a photon of small mass \(\lambda\) between on-shell legs of masses \(m_1\) and \(m_2\), written in the variable \(x_s\) of the invariant \(s\). It asserts agreement with a numerical Feynman-parameter integral for several mass pairs below, between and above the two thresholds, and at one complex \(s\); the largest relative difference printed is \(9.2\times10^{-16}\). At finite \(\lambda\) it asserts that the error of the closed form follows the predicted term linear in \(\lambda\). Between the thresholds it also compares with a Euclidean loop-momentum integral that uses no Feynman parameters. Further assertions cover the imaginary part from the two-particle cut, the regular value at the pseudothreshold, the threshold expansion from both sides, and the \(1/\lambda\) behaviour exactly at threshold. For \(m_1=3\) GeV, \(m_2=1\) GeV and \(\lambda=10^{-4}\) GeV, the output gives \(C_0=(1.7035-4.6717i)\ \mathrm{GeV}^{-2}\) at \(s=25\ \mathrm{GeV}^2\). The difference between the Feynman-parameter integral for small \(\lambda\) and the threshold expansion slightly more than halves each time the velocity variable \(\beta\) is halved above threshold.

## Numerical check

```python
"""Soft-divergent one-loop triangle with a photon of small mass lam between
two on-shell legs of masses m1, m2 (all energies in GeV, C0 in GeV^-2).

C0 = 1/(i pi^2) Int d^4q 1/[(q^2-lam^2)((q+p1)^2-m1^2)((q+p2)^2-m2^2)],
p1^2 = m1^2, p2^2 = m2^2, s = (p1-p2)^2 + i0.
Result under test, for lam -> 0:
C0 = x/(m1 m2 (1-x^2)) { ln x [-ln(x)/2 + 2 ln(1-x^2) + ln(m1 m2/lam^2)]
     - pi^2/6 + Li2(x^2) + ln^2(m1/m2)/2 + Li2(1-x m1/m2) + Li2(1-x m2/m1) }
x = -(1-beta)/(1+beta),
beta = sqrt([s-(m1+m2)^2]/[s-(m1-m2)^2]).
The program also tests the threshold and pseudothreshold behaviour.
"""
import numpy as np
import mpmath as mp
from scipy import constants

NODES = {n: np.polynomial.legendre.leggauss(n) for n in (40, 200, 400)}


def gauss(a, b, n=400):
    z, w = NODES[n]
    return 0.5 * (b - a) * z + 0.5 * (a + b), 0.5 * (b - a) * w


def velocity_and_x(s, m1, m2):
    ratio = mp.mpc(s - (m1 + m2)**2) / mp.mpc(s - (m1 - m2)**2)
    beta = mp.sqrt(ratio)
    return beta, -(1 - beta) / (1 + beta)


def dilog_one_minus(v):
    """Li2(1-v), with negative real v understood as v + i0."""
    v = mp.mpc(v)
    if v.imag == 0 and v.real < 0:
        return mp.pi**2 / 6 - mp.log(v) * mp.log(1 - v) - mp.polylog(2, v)
    return mp.polylog(2, 1 - v)


def closed_terms(s, m1, m2, lam):
    x = velocity_and_x(s, m1, m2)[1]
    lx = mp.log(x)
    logs = lx * (-lx / 2 + 2 * mp.log(1 - x * x) + mp.log(m1 * m2 / lam**2))
    terms = [logs, -mp.pi**2 / 6, mp.polylog(2, x * x),
             mp.log(m1 / m2)**2 / 2,
             dilog_one_minus(x * m1 / m2), dilog_one_minus(x * m2 / m1)]
    return x / (m1 * m2 * (1 - x * x)), terms


def closed_form(s, m1, m2, lam):
    prefactor, terms = closed_terms(s, m1, m2, lam)
    return complex(prefactor * sum(terms))


def quadratic(u, s, m1, m2):
    """Square of the Feynman-weighted external momentum."""
    return m1**2 * u**2 + m2**2 * (1 - u)**2 + (m1**2 + m2**2 - s) * u * (1 - u)


def parameter_integral(s, m1, m2, lam):
    """-Int du ln(P/lam^2)/(2P); contour bent to Im P < 0 above threshold.

    Zeros of P can lie near the ends (unequal masses, large s) or near the
    minimum of P (threshold), so panels shrink towards all three points.
    """
    above = np.imag(s) == 0 and np.real(s) > (m1 + m2)**2
    if above:
        mid = (s + m2**2 - m1**2) / (2 * s)
        halves = 0.5**np.arange(1, 15)
        grid = np.concatenate(([0.0], halves[::-1], 1 - halves[1:], [1.0]))
        breaks = np.concatenate((mid * grid, mid + (1 - mid) * grid[1:]))
    else:
        breaks = np.linspace(0, 1, 17)
    total = 0
    for a, b in zip(breaks[:-1], breaks[1:]):
        v, w = gauss(a, b, 40)
        u, jac = v, 1.0
        if above:
            slope = 2 * s * v + m1**2 - m2**2 - s
            bend = 0.5 / s
            u = v - 1j * bend * v * (1 - v) * slope
            jac = 1 - 1j * bend * ((1 - 2 * v) * slope + v * (1 - v) * 2 * s)
        P = quadratic(u, s, m1, m2)
        log_P = np.log(1j * P) - 0.5j * np.pi
        total += np.sum(w * jac * (log_P - 2 * np.log(lam)) / (2 * P))
    return complex(-total)


def feynman_double_integral(s, m1, m2, lam):
    """Two-parameter integral at finite photon mass."""
    u, wu = gauss(0, 1, 200)
    g, wg = gauss(0, np.arcsinh(1 / lam))
    rho = lam * np.sinh(g)
    P = quadratic(u, s, m1, m2)[:, None]
    kernel = rho * lam * np.cosh(g) / (rho**2 * P + (1 - rho) * lam**2)
    return complex(-(wu @ kernel @ wg))


def linear_correction(s, m1, m2, lam):
    u, w = gauss(0, 1)
    P = quadratic(u, s, m1, m2) + 0j
    return complex(-np.pi * lam / 4 * np.sum(w * P**-1.5))


def angular_function(Q, chi, m1, m2):
    Y = np.exp(-np.arcsinh(Q / (2 * m1)) - np.arcsinh(Q / (2 * m2)))
    return np.arctan2(Y * np.sin(chi), 1 + Y * np.cos(chi)) / np.sin(chi)


def euclidean_loop(chi, m1, m2, lam):
    """Radial loop-momentum integral at finite lam, x = exp(i chi)."""
    v, w = gauss(np.log(lam) - 16, 14)
    Q = np.exp(v)
    f = Q**2 / (Q**2 + lam**2) * angular_function(Q, chi, m1, m2)
    return float(-2 / (m1 * m2) * np.sum(w * f))


def threshold_form(beta, m1, m2, lam):
    mu = m1 * m2 / (m1 + m2)
    pole = -(np.pi**2 + 2j * np.pi * np.log(4 * mu * beta / lam + 0j))
    const = 1 + 0.5 * np.log(m1 * m2 / lam**2)
    const -= 0.5 * (m1 - m2) / (m1 + m2) * np.log(m1 / m2)
    return complex(pole / (4 * beta * m1 * m2) + const / (m1 * m2))


def s_from_beta_squared(b2, m1, m2):
    return ((m1 + m2)**2 - b2 * (m1 - m2)**2) / (1 - b2)


def show(z, digits=6):
    z = complex(z)
    return f"{z.real:.{digits}f} {z.imag:+.{digits}f} i"


m1, m2, lam = 3.0, 1.0, 1e-4
threshold, pseudo = (m1 + m2)**2, (m1 - m2)**2
mu = m1 * m2 / (m1 + m2)

# Basic logarithmic integral on the half line
v, w = gauss(-40, 40)
t = np.exp(v)
for x, c in ((0.3, 2.5), (0.7, 0.2)):
    num = np.sum(w * t * (1 / (t + x) - 1 / (t + 1 / x)) * np.log(t + c))
    ref = dilog_one_minus(c * x) - dilog_one_minus(c / x)
    assert abs(num - complex(ref)) < 1e-9

# Closed form against the parameter integral in every region of s
worst = 0.0
for a, b, svals in ((3.0, 1.0, (-10.0, 1.0, 10.0, 25.0, 25 + 10j)),
                    (1.0, 3.0, (-10.0, 10.0, 25.0)),
                    (1.0, 1.0, (-3.0, 2.0, 7.0)),
                    (2.0, 0.3, (-4.0, 3.5, 9.0))):
    for s in svals:
        num = parameter_integral(s, a, b, lam)
        gap = abs(closed_form(s, a, b, lam) / num - 1)
        assert gap < 1e-8, (a, b, s, gap)
        worst = max(worst, gap)

# Finite photon mass: the error of the closed form is linear in lam
for s in (-10.0, 10.0, 25 + 10j):
    gap = feynman_double_integral(s, m1, m2, lam) - closed_form(s, m1, m2, lam)
    lin = linear_correction(s, m1, m2, lam)
    assert abs(gap - lin) < 0.03 * abs(lin)

# Four-dimensional angular average, then the loop integral itself
Q, chi = 2.0, 1.1
th, wt = gauss(0, np.pi, 200)
cp, wc = gauss(-1, 1, 200)
c1 = np.cos(th)[:, None]
c2 = c1 * np.cos(chi) + np.sin(th)[:, None] * cp * np.sin(chi)
den = (Q**2 - 2j * Q * m1 * c1) * (Q**2 - 2j * Q * m2 * c2)
average = (2 / np.pi * wt * np.sin(th)**2) @ (1 / den) @ (0.5 * wc)
assert abs(average * Q**2 * m1 * m2 - angular_function(Q, chi, m1, m2)) < 1e-8
for chi in (0.6, np.pi / 2, 2.4):
    s = m1**2 + m2**2 - 2 * m1 * m2 * np.cos(chi)
    loop = euclidean_loop(chi, m1, m2, lam)
    assert abs(loop - feynman_double_integral(s, m1, m2, lam)) < 1e-8
    gap = loop - closed_form(s, m1, m2, lam)
    lin = linear_correction(s, m1, m2, lam)
    assert abs(gap - lin) < 0.03 * abs(lin)

# Imaginary part from the two-particle cut
s_ex = 25.0
energy1 = (s_ex + m1**2 - m2**2) / (2 * np.sqrt(s_ex))
p = np.sqrt(energy1**2 - m1**2)
v, w = gauss(2 * np.log(lam) - 35, np.log(4 * p**2))
exchange = np.sum(w * np.exp(v) / (np.exp(v) + lam**2)) / (2 * p**2)
cut = -np.pi * p / np.sqrt(s_ex) * exchange
im_formula = -np.pi * np.log(2 * p / lam) / (p * np.sqrt(s_ex))
assert abs(cut - closed_form(s_ex, m1, m2, lam).imag) < 1e-7
assert abs(cut - im_formula) < 1e-7

# Regular value at the pseudothreshold
at_pseudo = (-np.log(m1 * m2 / lam**2) - 2
             + (m1 + m2) / (m1 - m2) * np.log(m1 / m2)) / (2 * m1 * m2)
assert abs(at_pseudo - parameter_integral(pseudo, m1, m2, lam)) < 1e-9

# Threshold expansion from above (parameter integral) and below (loop)
rows, errors = [], []
for beta in (0.1, 0.05, 0.025):
    s = s_from_beta_squared(beta**2, m1, m2)
    full = parameter_integral(s, m1, m2, lam)
    approx = threshold_form(beta, m1, m2, lam)
    rows.append((beta, s, full, approx))
    errors.append(abs(full - approx))
assert all(1.6 < a / b < 2.7 for a, b in zip(errors[:-1], errors[1:]))
tiny = 1e-8
below, errors_below = [], []
for b in (0.1, 0.05, 0.025):
    full = euclidean_loop(np.pi - 2 * np.arctan(b), m1, m2, tiny)
    approx = threshold_form(1j * b, m1, m2, tiny)
    assert abs(approx.imag) < 1e-9 * abs(approx)
    below.append((b, full, approx.real))
    errors_below.append(abs(full - approx))
assert all(1.6 < a / b < 2.7
           for a, b in zip(errors_below[:-1], errors_below[1:]))

# Exactly at threshold with the photon mass kept
v, w = gauss(np.log(lam) - 30, 14)
Q = np.exp(v)
Y_ratio = 1 / np.expm1(np.arcsinh(Q / (2 * m1)) + np.arcsinh(Q / (2 * m2)))
at_threshold = -2 / (m1 * m2) * np.sum(w * Q**2 / (Q**2 + lam**2) * Y_ratio)
leading_threshold = -2 * np.pi / ((m1 + m2) * lam)
assert abs(at_threshold / leading_threshold - 1) < 5e-3

print(f"m1 = {m1} GeV, m2 = {m2} GeV, photon mass = {lam:.1e} GeV")
print(f"threshold s = {threshold} GeV^2, pseudothreshold s = {pseudo} GeV^2")
print(f"reduced mass = {mu:.4f} GeV")
print(f"largest relative gap closed form / quadrature = {worst:.1e}")
for s in (-10.0, 10.0, 25.0):
    beta, x = velocity_and_x(s, m1, m2)
    print(f"s = {s} GeV^2: beta = {show(beta)}, x_s = {show(x)}")
    print(f"  C0 closed form = {show(closed_form(s, m1, m2, lam))} GeV^-2")
    print(f"  C0 quadrature  = {show(parameter_integral(s, m1, m2, lam))} GeV^-2")
for s in (-10.0, 10.0):
    val = feynman_double_integral(s, m1, m2, lam)
    gap = val - closed_form(s, m1, m2, lam)
    lin = linear_correction(s, m1, m2, lam)
    print(f"s = {s} GeV^2, finite photon mass: C0 = {val.real:.6f} GeV^-2")
    print(f"  gap = {gap.real:.4e}, linear term = {lin.real:.4e} GeV^-2")
loop = euclidean_loop(np.pi / 2, m1, m2, lam)
print(f"s = 10 GeV^2, Euclidean loop integral: C0 = {loop:.6f} GeV^-2")
prefactor, terms = closed_terms(s_ex, m1, m2, lam)
print(f"terms at s = {s_ex} GeV^2:")
print(f"  prefactor = {show(prefactor)} GeV^-2")
labels = ("logarithms", "-pi^2/6", "Li2(x^2)", "ln^2(m1/m2)/2",
          "Li2(1-x m1/m2)", "Li2(1-x m2/m1)")
for label, term in zip(labels, terms):
    print(f"  {label} = {show(term)}")
print(f"  sum in braces = {show(sum(terms))}")
print(f"  momentum p = {p:.6f} GeV, ln(2p/lam) = {np.log(2*p/lam):.6f}")
print(f"  Im C0 from the cut = {cut:.6f} GeV^-2")
hbar_c = constants.hbar * constants.c / (constants.e * 1e9)
si = closed_form(s_ex, m1, m2, lam) * hbar_c**2
print(f"  C0 (hbar c)^2 = {si.real:.5e} {si.imag:+.5e} i m^2")
print(f"C0 at pseudothreshold = {at_pseudo:.6f} GeV^-2")
print("above threshold, C0 in GeV^-2:")
for beta, s, full, approx in rows:
    print(f"  beta = {beta}, s = {s:.6f} GeV^2: full {show(full, 4)}")
    print(f"    expansion {show(approx, 4)}, gap {abs(full-approx):.4f}")
print(f"below threshold, photon mass {tiny:.0e} GeV, C0 in GeV^-2:")
for b, full, approx in below:
    print(f"  |beta| = {b}: loop {full:.4f}, expansion {approx:.4f}")
print(f"at threshold, photon mass {lam:.0e} GeV: C0 = {at_threshold:.2f} GeV^-2")
print(f"  leading form -2 pi/((m1+m2) lam) = {leading_threshold:.2f} GeV^-2")
print("success")
```

Output:

```
m1 = 3.0 GeV, m2 = 1.0 GeV, photon mass = 1.0e-04 GeV
threshold s = 16.0 GeV^2, pseudothreshold s = 4.0 GeV^2
reduced mass = 0.7500 GeV
largest relative gap closed form / quadrature = 9.2e-16
s = -10.0 GeV^2: beta = 1.362770 +0.000000 i, x_s = 0.153536 +0.000000 i
  C0 closed form = -1.949015 +0.000000 i GeV^-2
  C0 quadrature  = -1.949015 -0.000000 i GeV^-2
s = 10.0 GeV^2: beta = 0.000000 +1.000000 i, x_s = 0.000000 +1.000000 i
  C0 closed form = -4.930253 +0.000000 i GeV^-2
  C0 quadrature  = -4.930253 -0.000000 i GeV^-2
s = 25.0 GeV^2: beta = 0.654654 +0.000000 i, x_s = -0.208712 +0.000000 i
  C0 closed form = 1.703528 -4.671704 i GeV^-2
  C0 quadrature  = 1.703528 -4.671704 i GeV^-2
s = -10.0 GeV^2, finite photon mass: C0 = -1.949023 GeV^-2
  gap = -8.0552e-06, linear term = -8.0554e-06 GeV^-2
s = 10.0 GeV^2, finite photon mass: C0 = -4.930288 GeV^-2
  gap = -3.4906e-05, linear term = -3.4907e-05 GeV^-2
s = 10 GeV^2, Euclidean loop integral: C0 = -4.930288 GeV^-2
terms at s = 25.0 GeV^2:
  prefactor = -0.072739 +0.000000 i GeV^-2
  logarithms = -26.735877 +65.964072 i
  -pi^2/6 = -1.644934 +0.000000 i
  Li2(x^2) = 0.044045 +0.000000 i
  ln^2(m1/m2)/2 = 0.603474 +0.000000 i
  Li2(1-x m1/m2) = 2.421061 -1.527464 i
  Li2(1-x m2/m1) = 1.892599 -0.211295 i
  sum in braces = -23.419631 +64.225313 i
  momentum p = 1.374773 GeV, ln(2p/lam) = 10.221776
  Im C0 from the cut = -4.671704 GeV^-2
  C0 (hbar c)^2 = 6.63318e-32 -1.81907e-31 i m^2
C0 at pseudothreshold = -3.220345 GeV^-2
above threshold, C0 in GeV^-2:
  beta = 0.1, s = 16.121212 GeV^2: full -4.6699 -41.5346 i
    expansion -4.7297 -41.9212 i, gap 0.3913
  beta = 0.05, s = 16.030075 GeV^2: full -12.9188 -76.4087 i
    expansion -12.9543 -76.5839 i, gap 0.1787
  beta = 0.025, s = 16.007505 GeV^2: full -29.3845 -138.5720 i
    expansion -29.4037 -138.6505 i, gap 0.0808
below threshold, photon mass 1e-08 GeV, C0 in GeV^-2:
  |beta| = 0.1: loop -84.4071, expansion -83.5814
  |beta| = 0.05: loop -166.8747, expansion -166.4692
  |beta| = 0.025: loop -325.1827, expansion -324.9863
at threshold, photon mass 1e-04 GeV: C0 = -15704.47 GeV^-2
  leading form -2 pi/((m1+m2) lam) = -15707.96 GeV^-2
success
```
